# Operation counts for phonons: monochromatic DFPT against displaced supercells: test program

```python
"""Operation counts of phonons on a q-grid: DFPT against displaced supercells.

Result under test, for M cells in the supercell (M = n^3 in three dimensions),
N atoms per cell and a fixed electronic k-grid that contains the q-grid:
    dense (projection) work:  DFPT ~ M N^4,          supercell ~ M^2 N^4
    FFT work:                 DFPT ~ M N^3 log(N),   supercell ~ M N^3 log(M N)
    supercell with one k-point at every M: dense work ~ M^3.
Part 1 solves a one-dimensional self-consistent crystal by both routes, checks
that they give the same electronic force constants, and tallies the FFTs
and the matrix products with orbitals that they execute.
Part 2 costs three-dimensional cells by enumerating their
plane waves and compares with the closed formula. Hartree atomic units.
"""
import numpy as np
from scipy.fft import next_fast_len
from scipy.optimize import brentq

SPACING = 4.0      # distance between atoms, bohr
WIDTH = 0.6        # width of the Gaussian wells, bohr
COUPLING = 0.3     # contact mean field: v = v_ext + COUPLING * density
KCUT = 4.0         # plane-wave cutoff |k+G|, 1/bohr
POINTS = 12        # real-space grid points per atom
MIX = 0.7          # linear mixing of the potential
INNER = 8          # solver steps inside one self-consistency step
TOL = 1e-7         # potential residual per unit displacement
STEP = 0.001       # finite displacement, bohr
SHIFT = 3.0        # lifts occupied states in the Sternheimer operator
tally = {"fft": 0.0, "dense": 0.0}


def reset_tally():
    tally["fft"] = 0.0
    tally["dense"] = 0.0


def dense(a, b):
    """Matrix product; 8 real operations per complex multiply-add."""
    tally["dense"] += 8.0 * a.shape[0] * a.shape[1] * b.shape[1]
    return a @ b


def to_grid(coef, index, size):
    tally["fft"] += 5.0 * size * np.log2(size) * coef.shape[1]
    box = np.zeros((size, coef.shape[1]), complex)
    box[index] = coef
    return np.fft.ifft(box, axis=0) * size


def from_grid(values, index):
    size = values.shape[0]
    tally["fft"] += 5.0 * size * np.log2(size) * values.shape[1]
    return (np.fft.fft(values, axis=0) / size)[index]


def apply_h(coef, kinetic, index, v):
    on_grid = v[:, None] * to_grid(coef, index, len(v))
    return kinetic[:, None] * coef + from_grid(on_grid, index)


def atoms_of_cell(n_at):
    s = np.arange(n_at)
    return (s + 0.3) * SPACING, 1.5 + 0.1 * np.cos(2 * np.pi * s / n_at)


def well(x, centre, depth, order, period, q=0.0):
    """Derivative of given order with respect to the atom position, summed
    over periodic images l with the phase exp(-iq(x - l*period))."""
    total = np.zeros(len(x), complex)
    for image in range(-3, 4):
        y = x - centre - image * period
        g = -depth * np.exp(-y**2 / (2 * WIDTH**2))
        factor = (1.0, y / WIDTH**2, y**2 / WIDTH**4 - 1 / WIDTH**2)[order]
        total += np.exp(-1j * q * (x - image * period)) * g * factor
    return total if q != 0.0 else total.real


def diagonalize(k, length, v):
    """Dense solution, used only for the unperturbed crystal (not tallied)."""
    b = 2 * np.pi / length
    m = np.arange(int(np.ceil((-KCUT - k) / b)),
                  int(np.floor((KCUT - k) / b)) + 1)
    kinetic = 0.5 * (k + b * m)**2
    vg = np.fft.fft(v) / len(v)
    h = vg[(m[:, None] - m[None, :]) % len(v)] + np.diag(kinetic)
    energy, coef = np.linalg.eigh(h)
    return kinetic, m % len(v), energy, coef


def ground_state(n_at, n_k):
    length, size = n_at * SPACING, n_at * POINTS
    x = np.arange(size) * length / size
    v_ext = sum(well(x, r, a, 0, length) for r, a in zip(*atoms_of_cell(n_at)))
    v = v_ext + COUPLING * 2 / SPACING
    for _ in range(300):
        density, top, bottom = np.zeros(size), -np.inf, np.inf
        for j in range(n_k):
            k = 2 * np.pi * j / (length * n_k)
            _, index, energy, coef = diagonalize(k, length, v)
            u = to_grid(coef[:, :n_at], index, size)
            density += 2 / (length * n_k) * np.sum(abs(u)**2, axis=1)
            top = max(top, energy[n_at - 1])
            bottom = min(bottom, energy[n_at])
        change = v_ext + COUPLING * density - v
        if np.max(abs(change)) < 1e-12:
            return x, v_ext, v, density, top, bottom
        v = v + MIX * change
    raise AssertionError("ground state not converged")


def filter_orbitals(coef, kinetic, index, v, bottom):
    """Chebyshev filter that damps the empty states, then orthonormalization."""
    upper = 0.5 * KCUT**2 + np.max(v)
    half, mid = (upper - bottom) / 2, (upper + bottom) / 2
    old = coef
    new = (apply_h(old, kinetic, index, v) - mid * old) / half
    for _ in range(INNER - 1):
        nxt = 2 * (apply_h(new, kinetic, index, v) - mid * new) / half - old
        old, new = new, nxt
    lower = np.linalg.cholesky(dense(new.conj().T, new))
    return dense(new, np.linalg.inv(lower).conj().T)


def supercell_route(n_at, cells, n_ks):
    """Force constants from displaced supercells with n_ks k-points."""
    _, v_ext, v0, n0, _, bottom = ground_state(n_at, cells * n_ks)
    cell = n_at * SPACING
    length, size = cell * cells, n_at * POINTS * cells
    x, dx = np.arange(size) * length / size, length / size
    v_ext, v0, n0 = (np.tile(f, cells) for f in (v_ext, v0, n0))
    place, depth = atoms_of_cell(n_at)
    start = []
    for j in range(n_ks):
        k = 2 * np.pi * j / (length * n_ks)
        kinetic, index, _, coef = diagonalize(k, length, v0)
        start.append((kinetic, index, coef[:, :n_at * cells]))
    reset_tally()
    phi, steps = np.zeros((cells, n_at, n_at)), []
    for moved in range(n_at):
        for sign in (1, -1):
            new_place = place[moved] + sign * STEP
            v_moved = (v_ext - well(x, place[moved], depth[moved], 0, length)
                       + well(x, new_place, depth[moved], 0, length))
            v = v_moved + COUPLING * n0
            orbitals = [item[2] for item in start]
            for step in range(1, 101):
                density = np.zeros(size)
                for j, (kinetic, index, _) in enumerate(start):
                    orbitals[j] = filter_orbitals(orbitals[j], kinetic, index,
                                                  v, bottom)
                    u = to_grid(orbitals[j], index, size)
                    density += 2 / (length * n_ks) * np.sum(abs(u)**2, axis=1)
                change = v_moved + COUPLING * density - v
                if np.max(abs(change)) < TOL * STEP:
                    break
                v = v + MIX * change
            else:
                raise AssertionError("supercell not converged")
            steps.append(step)
            for l in range(cells):
                for s in range(n_at):
                    centre = place[s] + l * cell
                    if l == 0 and s == moved:
                        centre = new_place
                    slope = well(x, centre, depth[s], 1, length)
                    force = -dx * np.sum(density * slope)
                    phi[l, s, moved] -= sign * force / (2 * STEP)
    phase = np.exp(-2j * np.pi * np.outer(np.arange(cells), np.arange(cells))
                   / cells)
    return np.einsum("ql,lst->qst", phase, phi), dict(tally), np.mean(steps)


def sternheimer(sol, rhs, kinetic, index, v, energy, occupied):
    """INNER conjugate-gradient steps for all bands, from the last solution."""
    def operate(p):
        shifted = dense(occupied, dense(occupied.conj().T, p))
        return apply_h(p, kinetic, index, v) - p * energy + SHIFT * shifted
    r = rhs - operate(sol)
    p, rr = r, np.sum(abs(r)**2, axis=0)
    for _ in range(INNER):
        ap = operate(p)
        curvature = np.sum((p.conj() * ap).real, axis=0)
        alpha = rr / np.maximum(curvature, 1e-300)
        sol, r = sol + alpha * p, r - alpha * ap
        rr_new = np.sum(abs(r)**2, axis=0)
        p = r + rr_new / np.maximum(rr, 1e-300) * p
        rr = rr_new
    return sol


def dfpt_route(n_at, cells, n_ks):
    """Force constants from monochromatic perturbations in one cell."""
    n_k = cells * n_ks
    x, _, v0, n0, _, _ = ground_state(n_at, n_k)
    length, size = n_at * SPACING, len(x)
    dx = length / size
    place, depth = atoms_of_cell(n_at)
    reset_tally()
    result, steps = np.zeros((cells, n_at, n_at), complex), []
    for iq in range(cells):
        q = 2 * np.pi * iq / (length * cells)
        data = []
        for j in range(n_k):
            k = 2 * np.pi * j / (length * n_k)
            _, index_k, energy, coef = diagonalize(k, length, v0)
            u = to_grid(coef[:, :n_at], index_k, size)
            kinetic, index, _, coef_q = diagonalize(k + q, length, v0)
            data.append((u, energy[:n_at], kinetic, index, coef_q[:, :n_at]))
        bare = [well(x, place[s], depth[s], 1, length, q) for s in range(n_at)]
        for s in range(n_at):
            dv = bare[s].astype(complex)
            sols = [np.zeros((len(d[2]), n_at), complex) for d in data]
            for step in range(1, 101):
                dn = np.zeros(size, complex)
                for j, (u, energy, kinetic, index, occ) in enumerate(data):
                    rhs = -from_grid(dv[:, None] * u, index)
                    rhs = rhs - dense(occ, dense(occ.conj().T, rhs))
                    sols[j] = sternheimer(sols[j], rhs, kinetic, index, v0,
                                          energy, occ)
                    du = to_grid(sols[j], index, size)
                    # spin and time reversal give a factor 2 each
                    dn += 4 / (length * n_k) * np.sum(u.conj() * du, axis=1)
                change = bare[s] + COUPLING * dn - dv
                if np.max(abs(change)) < TOL:
                    break
                dv = dv + MIX * change
            else:
                raise AssertionError("response not converged")
            steps.append(step)
            for t in range(n_at):
                result[iq, t, s] = dx * np.sum(np.conj(bare[t]) * dn)
            curve = well(x, place[s], depth[s], 2, length)
            result[iq, s, s] += dx * np.sum(n0 * curve)
    return result, dict(tally), np.mean(steps)


# ---- Part 1: executed operations in the one-dimensional crystal -----------
print("ONE-DIMENSIONAL TEST CRYSTAL")
_, _, _, _, top, bottom = ground_state(2, 8)
assert bottom - top > 0.1
print(f"band gap on the k-grid, N=2: {bottom - top:.3f} hartree")
runs = {}
worst = 0.0
for n_at, cells, n_ks in ((2, 2, 4), (2, 4, 2), (2, 8, 1), (2, 2, 2), (4, 2, 2)):
    sc = supercell_route(n_at, cells, n_ks)
    pt = dfpt_route(n_at, cells, n_ks)
    runs[n_at, cells, n_ks] = (sc, pt)
    worst = max(worst, np.max(abs(sc[0] - pt[0])))
    if cells * n_ks == 8:
        print(f"M={cells}: supercell dense {sc[1]['dense']:.3e}, "
              f"FFT {sc[1]['fft']:.3e} operations; mean SCF steps {sc[2]:.1f}")
        print(f"M={cells}: DFPT      dense {pt[1]['dense']:.3e}, "
              f"FFT {pt[1]['fft']:.3e} operations; mean SCF steps {pt[2]:.1f}")
# central differences leave an error of order STEP^2 times a fourth derivative
assert worst < 1e-4
sc8, pt8 = runs[2, 8, 1]
print(f"C_11 at zone boundary: supercell {sc8[0][4, 0, 0].real:.6f}, "
      f"DFPT {pt8[0][4, 0, 0].real:.6f} hartree/bohr^2")
print(f"largest difference of C(q), all runs: {worst:.1e} hartree/bohr^2")


def exponent(large, small, kind):
    return np.log2(large[1][kind] / small[1][kind])


def log_part(large_atoms, small_atoms):
    """Part of an FFT exponent that comes from the logarithm alone."""
    return np.log2(np.log(POINTS * large_atoms) / np.log(POINTS * small_atoms))


sc4, pt4 = runs[2, 4, 2]
sc_n4, pt_n4 = runs[4, 2, 2]
sc_n2, pt_n2 = runs[2, 2, 2]
gamma4 = supercell_route(2, 4, 1)
# name, measured exponent, derived exponent; plane-wave numbers are integers,
# so a measured exponent can differ slightly from the derived one
checks = (
    ("M, dense, DFPT", exponent(pt8, pt4, "dense"), 1),
    ("M, dense, supercell", exponent(sc8, sc4, "dense"), 2),
    ("M, dense, supercell with one k-point", exponent(sc8, gamma4, "dense"), 3),
    ("M, FFT, DFPT", exponent(pt8, pt4, "fft"), 1),
    ("M, FFT without log, supercell",
     exponent(sc8, sc4, "fft") - log_part(16, 8), 1),
    ("N, dense, DFPT", exponent(pt_n4, pt_n2, "dense"), 4),
    ("N, dense, supercell", exponent(sc_n4, sc_n2, "dense"), 4),
    ("N, FFT without log, DFPT",
     exponent(pt_n4, pt_n2, "fft") - log_part(4, 2), 3),
    ("N, FFT without log, supercell",
     exponent(sc_n4, sc_n2, "fft") - log_part(8, 4), 3),
)
print("Exponents from doubling M (4 to 8) or N (2 to 4):")
for name, measured, derived in checks:
    print(f"  {name}: measured {measured:.2f}, derived {derived}")
for name, measured, derived in checks:
    assert abs(measured - derived) < 0.3, name
assert sc8[2] <= sc4[2] + 2 and pt8[2] <= pt4[2] + 2

# ---- Part 2: three-dimensional estimate -----------------------------------
VOLUME = 150.0     # bohr^3 per atom
BANDS = 2          # occupied bands per atom
CUTOFF = 15.0      # hartree
N_K_SIDE = 8       # k-points along each side for the primitive cell
UPDATES = 100      # orbital updates per perturbation or displacement
SIDES = 2          # central difference: two displaced supercells
k_c = np.sqrt(2 * CUTOFF)


def enumerated_update(atoms):
    """Operations to update one orbital in a cubic cell: FFT pair, projection."""
    side = (atoms * VOLUME)**(1 / 3)
    m_max = int(k_c * side / (2 * np.pi))
    m2 = np.arange(-m_max, m_max + 1)**2
    norm = m2[:, None, None] + m2[None, :, None] + m2[None, None, :]
    waves = np.count_nonzero(norm <= (k_c * side / (2 * np.pi))**2)
    edge = next_fast_len(2 * int(2 * k_c * side / (2 * np.pi)) + 1)
    points = edge**3
    fft_work = 2 * 5 * points * np.log2(points)
    return fft_work, 2 * 8 * BANDS * atoms * waves, waves, points


waves_per_atom = VOLUME * k_c**3 / (6 * np.pi**2)
points_per_atom = VOLUME * (4 * k_c)**3 / (2 * np.pi)**3


def fft_term(atoms):
    return 10 * points_per_atom * np.log2(points_per_atom * atoms)


projection_term = 16 * BANDS * waves_per_atom


def closed_ratio(n_at, n):
    big = n_at * n**3
    return (SIDES * (fft_term(big) + projection_term * big)
            / (fft_term(n_at) + projection_term * n_at))


turnover = brentq(lambda a: fft_term(a) - projection_term * a, 1.0, 1e5)
print("THREE-DIMENSIONAL ESTIMATE")
print(f"volume {VOLUME:.0f} bohr^3 and {BANDS} bands per atom, "
      f"cutoff {CUTOFF:.0f} hartree")
print(f"k-grid side {N_K_SIDE}, updates {UPDATES}, "
      f"displacements per coordinate {SIDES}")
print(f"formula: {waves_per_atom:.1f} plane waves and "
      f"{points_per_atom:.0f} FFT points per atom")
print(f"projection equals FFT work at {turnover:.0f} atoms in the cell")
for n_at, n in ((2, 2), (2, 4), (2, 8), (16, 2), (16, 4)):
    small = enumerated_update(n_at)
    large = enumerated_update(n_at * n**3)
    work_pt = (3 * n_at * n**3 * N_K_SIDE**3 * UPDATES
               * BANDS * n_at * (small[0] + small[1]))
    work_sc = (3 * n_at * SIDES * (N_K_SIDE // n)**3 * UPDATES
               * BANDS * n_at * n**3 * (large[0] + large[1]))
    ratio, formula = work_sc / work_pt, closed_ratio(n_at, n)
    share = large[1] / (large[0] + large[1])
    print(f"N={n_at}, n={n}: supercell has {n_at * n**3} atoms, "
          f"{large[2]} plane waves, {large[3]} FFT points")
    print(f"  DFPT {work_pt:.2e}, supercell {work_sc:.2e} operations; "
          f"projection share {100 * share:.0f} %")
    print(f"  ratio {ratio:.2f} (formula {formula:.2f}), limit {SIDES * n**3}")
    # the usable FFT sizes and the discrete sphere differ from smooth volumes
    assert abs(ratio / formula - 1) < 0.15
    assert abs(large[2] / (waves_per_atom * n_at * n**3) - 1) < 0.10
    assert (large[1] > large[0]) == (n_at * n**3 > turnover)

print("finished without a failed check")
```

It prints:

```
ONE-DIMENSIONAL TEST CRYSTAL
band gap on the k-grid, N=2: 0.574 hartree
M=2: supercell dense 8.294e+05, FFT 1.458e+07 operations; mean SCF steps 10.0
M=2: DFPT      dense 2.074e+06, FFT 7.060e+06 operations; mean SCF steps 10.0
M=4: supercell dense 3.318e+06, FFT 3.439e+07 operations; mean SCF steps 10.0
M=4: DFPT      dense 4.147e+06, FFT 1.412e+07 operations; mean SCF steps 10.0
M=8: supercell dense 1.327e+07, FFT 7.922e+07 operations; mean SCF steps 10.0
M=8: DFPT      dense 8.294e+06, FFT 2.824e+07 operations; mean SCF steps 10.0
C_11 at zone boundary: supercell 0.026848, DFPT 0.026848 hartree/bohr^2
largest difference of C(q), all runs: 1.3e-08 hartree/bohr^2
Exponents from doubling M (4 to 8) or N (2 to 4):
  M, dense, DFPT: measured 1.00, derived 1
  M, dense, supercell: measured 2.00, derived 2
  M, dense, supercell with one k-point: measured 2.98, derived 3
  M, FFT, DFPT: measured 1.00, derived 1
  M, FFT without log, supercell: measured 1.00, derived 1
  N, dense, DFPT: measured 3.98, derived 4
  N, dense, supercell: measured 3.98, derived 4
  N, FFT without log, DFPT: measured 3.00, derived 3
  N, FFT without log, supercell: measured 3.00, derived 3
THREE-DIMENSIONAL ESTIMATE
volume 150 bohr^3 and 2 bands per atom, cutoff 15 hartree
k-grid side 8, updates 100, displacements per coordinate 2
formula: 416.2 plane waves and 6359 FFT points per atom
projection equals FFT work at 91 atoms in the cell
N=2, n=2: supercell has 16 atoms, 6667 plane waves, 110592 FFT points
  DFPT 1.92e+13, supercell 5.39e+13 operations; projection share 16 %
  ratio 2.81 (formula 2.84), limit 16
N=2, n=4: supercell has 128 atoms, 52971 plane waves, 884736 FFT points
  DFPT 1.54e+14, supercell 9.63e+14 operations; projection share 55 %
  ratio 6.26 (formula 6.61), limit 128
N=2, n=8: supercell has 1024 atoms, 426137 plane waves, 6751269 FFT points
  DFPT 1.23e+15, supercell 3.81e+16 operations; projection share 90 %
  ratio 30.95 (formula 33.74), limit 1024
N=16, n=2: supercell has 128 atoms, 52971 plane waves, 884736 FFT points
  DFPT 1.38e+16, supercell 6.16e+16 operations; projection share 55 %
  ratio 4.46 (formula 4.65), limit 16
N=16, n=4: supercell has 1024 atoms, 426137 plane waves, 6751269 FFT points
  DFPT 1.10e+17, supercell 2.44e+18 operations; projection share 90 %
  ratio 22.07 (formula 23.73), limit 128
finished without a failed check
```
